# Interaction of two impurities in a metallic chain, derived twice: a numerical check

```python
# Result under test: two site impurities (potentials u1, u2, in eV) n sites apart
# in an infinite tight-binding chain (hopping -HOP, band -2 HOP cos k) interact,
# at fixed chemical potential MU and zero temperature, with the energy
#   W = (g/pi) Im Int_{-inf}^{MU} dE ln(1 - T1 G(n) T2 G(n)),
# which for large n tends to (g v / 2 pi n) Re Li2(r1 r2 exp(2 i kF n)).
# G: Green function of the clean chain; T = u/(1 - u G(0)); g = 2 for spin;
# v = 2 HOP sin kF (eV, per site); r = u/(i v - u), the reflection amplitude.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal

SPIN = 2
HOP = 0.5            # eV
SPACING = 0.4        # nm
FILLING = 0.8        # electrons per atom
U = 0.5              # eV
KF = np.pi * FILLING / 2
MU = -2 * HOP * np.cos(KF)
V = 2 * HOP * np.sin(KF)
DV = 2 * HOP * np.cos(KF)
KB = const.k / const.e


def green(n, z):
    k = np.arccos(-np.asarray(z, dtype=complex) / (2 * HOP))
    return np.exp(1j * k * np.abs(n)) / (2j * HOP * np.sin(k))


def round_trip(n, z, u1, u2):
    g0 = green(0, z)
    return u1 / (1 - u1 * g0) * u2 / (1 - u2 * g0) * green(n, z) ** 2


def log_modulus(n, y, u1, u2):
    x = round_trip(n, MU + 1j * y, u1, u2)
    return 0.5 * np.log1p(np.abs(x) ** 2 - 2 * x.real)


def energy_zero_t(n, u1, u2):
    scale = V / (2 * n)
    val = quad(lambda s: float(log_modulus(n, s * scale, u1, u2)), 0, np.inf,
               epsabs=1e-14, epsrel=1e-10, limit=400)[0]
    return -SPIN / np.pi * scale * val


def energy_thermal(n, u1, u2, kt):
    freq = (2 * np.arange(20000) + 1) * np.pi * kt
    return -2 * SPIN * kt * np.sum(log_modulus(n, freq, u1, u2))


def energy_from_levels(n, u1, u2, kt, size=2000, mu=MU, background=None):
    """Grand potentials of finite open chains, from their eigenvalues."""
    base = np.zeros(size) if background is None else background
    first = size // 2 - n // 2

    def omega(a, b):
        diag = base.copy()
        diag[first] += a
        diag[first + n] += b
        lev = eigvalsh_tridiagonal(diag, -HOP * np.ones(size - 1),
                                   lapack_driver='sterf')
        return -SPIN * kt * np.sum(np.logaddexp(0, -(lev - mu) / kt))
    return omega(u1, u2) - omega(u1, 0) - omega(0, u2) + omega(0, 0)


def reflection(u):
    return u / (1j * V - u)


def asymptotic(n, u1, u2):
    """Leading 1/n term and the following 1/n^2 term."""
    amp = reflection(u1) * reflection(u2) * np.exp(2j * KF * n)
    li2 = complex(mp.polylog(2, amp))
    li3 = complex(mp.polylog(3, amp))
    lead = SPIN * V / (2 * np.pi * n) * li2.real
    inv = 1 / (1j * V - u1) + 1 / (1j * V - u2)
    nxt = SPIN / (4 * np.pi * n**2) * (1j * DV * li3 + V * DV * li2 * inv).real
    return lead, nxt


def single_cosine(n, u1, u2):
    e1, e2 = np.arctan(u1 / V), np.arctan(u2 / V)
    return (-SPIN * V / (2 * np.pi * n) * np.sin(e1) * np.sin(e2)
            * np.cos(2 * KF * n - e1 - e2))


def density_change(sites, n, u1, u2):
    """Electron number change per site; impurities at sites 0 and n."""
    s = np.arange(np.log(1e-9), np.log(1e7), 0.08)
    y = np.exp(s)[:, None]
    z = MU + 1j * y
    g0, gn = green(0, z), green(n, z)
    det = (1 - u1 * g0) * (1 - u2 * g0) - u1 * u2 * gn**2
    ga, gb = green(sites[None, :], z), green(sites[None, :] - n, z)
    dg = (u1 * (1 - u2 * g0) * ga**2 + u2 * (1 - u1 * g0) * gb**2
          + 2 * u1 * u2 * gn * ga * gb) / det
    return SPIN / np.pi * 0.08 * np.sum(dg.real * y, axis=0)


# Green function and determinant factorization, from finite matrices
size, sep, z0 = 201, 7, MU + 0.3j
h0 = -HOP * (np.eye(size, k=1) + np.eye(size, k=-1))
inverse = np.linalg.inv(z0 * np.eye(size) - h0)
assert abs(inverse[97, 97 + sep] - green(sep, z0)) < 1e-10


def log_det(a, b):
    h = h0.copy()
    h[97, 97] += a
    h[97 + sep, 97 + sep] += b
    sign, logabs = np.linalg.slogdet(z0 * np.eye(size) - h)
    return np.log(sign) + logabs


ratio = np.exp(log_det(0.5, -0.7) + log_det(0, 0)
               - log_det(0.5, 0) - log_det(0, -0.7))
assert abs(ratio - (1 - round_trip(sep, z0, 0.5, -0.7))) < 1e-9

# Interaction energy against eigenvalues of long chains
level_results = []
for u1, u2, n in [(U, U, 10), (-0.7, 0.4, 11), (-0.6, -0.6, 8)]:
    warm = energy_from_levels(n, u1, u2, 0.004)
    cool = energy_from_levels(n, u1, u2, 0.002)
    assert abs(warm - energy_thermal(n, u1, u2, 0.004)) < 1e-7
    cold = (4 * cool - warm) / 3      # removes the T^2 part
    assert abs(cold - energy_zero_t(n, u1, u2)) < 3e-6
    level_results.append(cold)

# Real-energy integral (repulsive impurities: no level below the band)
real_axis = SPIN / np.pi * quad(
    lambda k: 2 * HOP * np.sin(k) * np.log(
        1 - (U / (2j * HOP * np.sin(k) - U))**2 * np.exp(20j * k)).imag,
    0, KF, limit=500, epsabs=1e-11)[0]
assert abs(real_axis - energy_zero_t(10, U, U)) < 1e-8

# Orders of the remainders: n^-2 after one term, n^-3 after two terms
for u1, u2 in [(U, U), (-0.7, 0.4)]:
    sums = []
    for start in (80, 160):           # equal phases: the pattern repeats in 5
        one = two = 0.0
        for n in range(start, start + 5):
            w = energy_zero_t(n, u1, u2)
            lead, nxt = asymptotic(n, u1, u2)
            one += abs(w - lead) * n**2
            two += abs(w - lead - nxt) * n**3
        sums.append((one, two))
    assert abs(sums[1][0] / sums[0][0] - 1) < 0.15
    assert abs(sums[1][1] / sums[0][1] - 1) < 0.15

# Weak impurities: bare cosine law, and its thermal factor
weak = 0.002
for n in (200, 201):
    law = -SPIN * weak**2 / (2 * np.pi * V * n) * np.cos(2 * KF * n)
    assert abs(energy_zero_t(n, weak, weak) / law - 1) < 0.02
x_test = 1.5
kt_test = x_test * V / (2 * np.pi * 200)
factor = energy_thermal(200, weak, weak, kt_test) / energy_zero_t(200, weak, weak)
assert abs(factor - x_test / np.sinh(x_test)) < 0.01

# Density ripple: slope of W, small-u2 limit, and total displaced number
N0 = 10
sites = np.arange(-1500, 1500 + N0 + 1)
both = density_change(sites, N0, U, U)
only1 = density_change(sites, N0, U, 0.0)
only2 = density_change(sites, N0, 0.0, U)
at_n = int(np.where(sites == N0)[0][0])
step = 1e-4
slope = (energy_zero_t(N0, U, U + step) - energy_zero_t(N0, U, U - step)) / (2 * step)
assert abs(slope - (both[at_n] - only2[at_n])) < 1e-6
assert abs(energy_zero_t(N0, U, 1e-5) / 1e-5 - only1[at_n]) < 1e-5
eta = np.arctan(U / V)
displaced = -SPIN * eta / np.pi
assert abs(np.sum(only1) - displaced) < 2e-3

# Neglected effects, for the example's own numbers
w_ref = energy_zero_t(N0, U, U)
kt_room = KB * 300
x_room = 2 * np.pi * N0 * kt_room / V
repulsion = 0.5      # eV, on-site, assumed
hubbard = repulsion / 4 * np.sum(both**2 - only1**2 - only2**2)
eps_eff = 6.5        # mean of vacuum and a silicon-like substrate, assumed
coulomb = (displaced**2 * const.e
           / (4 * np.pi * const.epsilon_0 * eps_eff * N0 * SPACING * 1e-9))
wave = 0.1           # eV, amplitude of a rigid on-site potential of period pi/kF, assumed
bands = []
for theta in np.linspace(0, 2 * np.pi, 201):
    cell = np.diag(wave * np.cos(2 * KF * np.arange(5))).astype(complex)
    for j in range(4):
        cell[j, j + 1] = cell[j + 1, j] = -HOP
    cell[0, 4] = -HOP * np.exp(-1j * theta)
    cell[4, 0] = -HOP * np.exp(1j * theta)
    bands.append(np.linalg.eigvalsh(cell))
bands = np.array(bands)
low, high = bands[:, 1].max(), bands[:, 2].min()
assert high > low
gapped = [energy_from_levels(N0, U, U, 0.004, 1000, (low + high) / 2,
                             wave * np.cos(2 * KF * (np.arange(1000) + shift)))
          for shift in range(5)]

print(f"hopping t = {HOP:.2f} eV, spacing a = {SPACING:.2f} nm")
print(f"filling = {FILLING:.2f} electrons per atom, U1 = U2 = {U:.2f} eV")
print(f"kF = {KF:.4f} per site = {KF / SPACING:.4f} 1/nm")
print(f"chemical potential = {MU:.4f} eV")
print(f"v = {V:.4f} eV (per site)")
print(f"period pi/kF = {np.pi / KF * SPACING:.3f} nm")
print(f"eta = {eta:.4f} rad")
print(f"reflection probability |r|^2 = {abs(reflection(U))**2:.4f}")
print(f"second/first harmonic amplitude = {abs(reflection(U))**2 / 4:.4f}")
print(f"first-harmonic amplitude times R = "
      f"{1e3 * SPIN * V * SPACING * np.sin(eta)**2 / (2 * np.pi):.3f} meV nm")
print("columns: n, R (nm), then energies in meV:")
print("W(0 K), Li2 law, Li2 + next term, single cosine, W(300 K)")
for n in (10, 11, 12, 13, 14, 50, 51, 52, 53, 54):
    lead, nxt = asymptotic(n, U, U)
    row = [energy_zero_t(n, U, U), lead, lead + nxt, single_cosine(n, U, U),
           energy_thermal(n, U, U, kt_room)]
    print(f"{n:3d} {n * SPACING:5.1f} " + " ".join(f"{1e3 * w:9.4f}" for w in row))
print(f"W at 4 nm from chain levels, T -> 0 = {1e3 * level_results[0]:.4f} meV")
print(f"W at 4 nm from real-energy integral = {1e3 * real_axis:.4f} meV")
print("neglected effects at n = 10 (4 nm):")
print(f"W for comparison = {1e3 * w_ref:.4f} meV")
print(f"kT at 300 K = {1e3 * kt_room:.3f} meV, x = {x_room:.3f}")
print(f"thermal factor x/sinh x = {x_room / np.sinh(x_room):.3f}")
print(f"on-site repulsion assumed = {repulsion:.2f} eV")
print(f"first-order shift of W by repulsion = {1e3 * hubbard:.3f} meV")
print(f"displaced electrons, one impurity alone = {displaced:.4f}")
print(f"effective permittivity assumed = {eps_eff:.1f}")
print(f"Coulomb energy of two such point charges, uncompensated = {1e3 * coulomb:.3f} meV")
print(f"periodic on-site potential amplitude = {wave:.2f} eV")
print(f"gap it opens = {high - low:.4f} eV")
print(f"W with gap at kT of four meV, lowest of 5 placements = {1e3 * min(gapped):.3f} meV")
print(f"W with gap at kT of four meV, highest of 5 placements = {1e3 * max(gapped):.3f} meV")
print("tests ok")
```

It prints:

```
hopping t = 0.50 eV, spacing a = 0.40 nm
filling = 0.80 electrons per atom, U1 = U2 = 0.50 eV
kF = 1.2566 per site = 3.1416 1/nm
chemical potential = -0.3090 eV
v = 0.9511 eV (per site)
period pi/kF = 1.000 nm
eta = 0.4840 rad
reflection probability |r|^2 = 0.2165
second/first harmonic amplitude = 0.0541
first-harmonic amplitude times R = 26.222 meV nm
columns: n, R (nm), then energies in meV:
W(0 K), Li2 law, Li2 + next term, single cosine, W(300 K)
 10   4.0   -3.7267   -3.8130   -3.7178   -3.7164   -2.3031
 11   4.4   -0.4991   -0.4685   -0.5119   -0.1523   -0.1747
 12   4.8    3.2079    3.2167    3.2183    3.3229    1.7467
 13   5.2   -4.5769   -4.6211   -4.5820   -4.8341   -2.2799
 14   5.6    4.5680    4.6253    4.5685    4.4148    1.9113
 50  20.0   -0.7589   -0.7626   -0.7588   -0.7433   -0.0027
 51  20.4   -0.1029   -0.1011   -0.1031   -0.0329    0.0002
 52  20.8    0.7423    0.7423    0.7424    0.7668    0.0017
 53  21.2   -1.1310   -1.1335   -1.1311   -1.1857   -0.0024
 54  21.6    1.1953    1.1992    1.1953    1.1446    0.0021
W at 4 nm from chain levels, T -> 0 = -3.7266 meV
W at 4 nm from real-energy integral = -3.7267 meV
neglected effects at n = 10 (4 nm):
W for comparison = -3.7267 meV
kT at 300 K = 25.852 meV, x = 1.708
thermal factor x/sinh x = 0.640
on-site repulsion assumed = 0.50 eV
first-order shift of W by repulsion = 1.687 meV
displaced electrons, one impurity alone = -0.3081
effective permittivity assumed = 6.5
Coulomb energy of two such point charges, uncompensated = 5.259 meV
periodic on-site potential amplitude = 0.10 eV
gap it opens = 0.0998 eV
W with gap at kT of four meV, lowest of 5 placements = -2.631 meV
W with gap at kT of four meV, highest of 5 placements = 0.973 meV
tests ok
```
